# Choosing the symmetry tolerance: point groups, symmetry numbers and symmetrized coordinates: a numerical check

```python
"""
Point-group detection and symmetrization of noisy molecular coordinates.

Result under test: a label-preserving permutation p with determinant d=+-1
has the length delta(p,d) = min_R rms |R x_i - x_p(i)|, det R=d.
By default accepted_operations finds all operations with delta<=eps by a
complete pruned search. When both inertia spacings exceed a bound, detect
searches only self-inverse permutations, which can miss accepted operations
and hide a failure of closure. If the operations found form a group,
represented exactly by matrices R_g, x_i -> mean_g R_g^T x_p(i) projects the
coordinates onto its exact symmetry. If the R_g are also all distinct, the
proper operations give the symmetry number sigma of that group.
X: centred coordinates (rows, angstrom); eps: rms tolerance; s: noise per
coordinate; eta: rms noise per atom. Inertia uses unit weights.
"""
import itertools
import numpy as np
from scipy.constants import R as GAS_CONSTANT
from scipy.optimize import minimize
from scipy.spatial.transform import Rotation

rng = np.random.default_rng(12)


def centred(X):
    return X - X.mean(axis=0)


def fit(X, Y, d):
    """Best orthogonal R taking rows X to Y; d=0 leaves det R free."""
    U, S, Vt = np.linalg.svd(Y.T @ X)
    last = 1.0 if d == 0 else d * np.linalg.det(U) * np.linalg.det(Vt)
    R = (U * np.array([1.0, 1.0, last])) @ Vt
    return R, np.sum((X @ R.T - Y) ** 2)


def delta(X, p, d):
    return np.sqrt(fit(X, X[list(p)], d)[1] / len(X))


def compose(g, h):
    return tuple(g[0][i] for i in h[0]), g[1] * h[1]


def is_group(ops):
    members = set(ops)
    return all(compose(g, h) in members for g in ops for h in ops)


def accepted_operations(X, labels, eps, involutions_only=False):
    N = len(X)
    D = np.linalg.norm(X[:, None] - X[None], axis=2)
    kinds = np.unique(labels)
    rows = [np.concatenate([np.sort(D[i][labels == k]) for k in kinds])
            for i in range(N)]
    limit = (1 + np.sqrt(N)) * eps + 1e-9
    candidates = [[j for j in range(N) if labels[i] == labels[j]
                   and np.sqrt(np.mean((rows[i] - rows[j])**2)) <= limit]
                  for i in range(N)]
    r2 = np.sum(X**2, axis=1)
    order = sorted(range(N), key=lambda i: (len(candidates[i]), -r2[i]))
    image, used, found = [-1] * N, set(), []

    def extend(depth, M, total):
        if depth == N:
            for d in (1, -1):
                if delta(X, image, d) <= eps + 1e-12:
                    found.append((tuple(image), d))
            return
        i = order[depth]
        for j in candidates[i]:
            if j in used:
                continue
            if involutions_only and image[j] != i:
                if image[j] >= 0 or i in used:
                    continue
            M2 = M + np.outer(X[j], X[i])
            total2 = total + r2[i] + r2[j]
            misfit = total2 - 2 * np.linalg.svd(M2, compute_uv=False).sum()
            if misfit > N * eps**2 + 1e-10:
                continue
            image[i] = j
            used.add(j)
            extend(depth + 1, M2, total2)
            image[i] = -1
            used.remove(j)

    extend(0, np.zeros((3, 3)), 0.0)
    return found


def exact_representation(X, ops):
    """Exact matrices from the permutation-averaged Gram matrix."""
    N = len(X)
    perms = np.array([g[0] for g in ops])
    dets = np.array([g[1] for g in ops])
    K = X @ X.T
    Kbar = K[perms[:, :, None], perms[:, None, :]].mean(axis=0)
    w, V = np.linalg.eigh(Kbar)
    planar = (tuple(range(N)), -1) in ops
    k = 2 if planar else 3
    w, V = w[-k:], V[:, -k:]
    mats = np.einsum('gia,ib->gab', V[perms], V)
    if planar:
        full = np.zeros((len(ops), 3, 3))
        full[:, :2, :2] = mats
        full[:, 2, 2] = dets * np.linalg.det(mats)
        mats = full
        V, w = np.column_stack([V, np.zeros(N)]), np.append(w, 0.0)
    Q, _ = fit(V * np.sqrt(w), X, 0)
    return perms, np.einsum('ab,gbc,dc->gad', Q, mats, Q)


def symmetrize(X, ops):
    perms, mats = exact_representation(X, ops)
    return np.einsum('gia,gab->ib', X[perms], mats) / len(ops)


def group_name(mats):
    dets = np.rint(np.linalg.det(mats)).astype(int)
    traces = np.trace(mats, axis1=1, axis2=2)
    sigma, h = int(np.sum(dets == 1)), len(mats)
    orders = []
    for R in mats[dets == 1]:
        P, n = R.copy(), 1
        while np.abs(P - np.eye(3)).max() > 1e-6:
            P, n = P @ R, n + 1
            assert n <= 60
        orders.append(n)
    n = max(orders)
    inversion = bool(np.any(np.abs(traces + 3) < 1e-6))
    mirrors = int(np.sum((dets == -1) & (np.abs(traces - 1) < 1e-6)))
    if orders.count(3) > 2:
        base = {12: 'T', 24: 'O', 60: 'I'}[sigma]
        if h == sigma:
            return base, sigma
        return base + ('h' if inversion or base != 'T' else 'd'), sigma
    if sigma == n:
        if h == sigma:
            name = f'C{n}'
        elif n == 1:
            name = 'Ci' if inversion else 'Cs'
        elif mirrors == 0:
            name = f'S{2 * n}'
        else:
            name = f'C{n}' + ('h' if mirrors == 1 else 'v')
    else:
        name = f'D{n}'
        if h != sigma:
            name += 'h' if mirrors == n + 1 else 'd'
    return name, sigma


def second_moments(X):
    """Eigenvalues of X^T X, descending, obtained from the inertia tensor."""
    inertia = np.sum(X**2) * np.eye(3) - X.T @ X
    return np.sum(X**2) - np.linalg.eigvalsh(inertia)


def degeneracy_bound(X, eps):
    N = len(X)
    B = 2 * np.sqrt(second_moments(X)[0] * N) * eps + N * eps**2
    return 2 * B


def detect(X, labels, eps):
    """Return group name, sigma, operations and use of involution filter."""
    X, N = centred(X), len(X)
    lam = second_moments(X)
    if np.sqrt(max(lam[1] + lam[2], 0) / N) <= eps:
        t = X @ np.linalg.eigh(X.T @ X)[1][:, -1]
        o = np.argsort(t)
        same = np.all(labels[o] == labels[o[::-1]])
        if same and np.sqrt(np.mean((t[o] + t[o[::-1]])**2)) <= eps:
            return 'Dinfh', 2, None, False
        return 'Cinfv', 1, None, False
    filtered = bool(np.all(-np.diff(lam) > degeneracy_bound(X, eps)))
    ops = accepted_operations(X, labels, eps, filtered)
    if not is_group(ops):
        return 'no group', None, ops, filtered
    _, mats = exact_representation(X, ops)
    assert np.allclose(np.linalg.det(mats), [g[1] for g in ops], atol=1e-7)
    name, sigma = group_name(mats)
    return name, sigma, ops, filtered


def all_permutations(labels):
    blocks = [np.flatnonzero(labels == k) for k in np.unique(labels)]
    for images in itertools.product(
            *(itertools.permutations(b) for b in blocks)):
        p = np.empty(len(labels), int)
        for b, im in zip(blocks, images):
            p[b] = im
        yield tuple(int(i) for i in p)


def length_table(X, labels):
    return {(p, d): delta(X, p, d)
            for p in all_permutations(labels) for d in (1, -1)}


def orbit_sizes(ops):
    N = len(ops[0][0])
    sets = {frozenset(g[0][i] for g in ops) for i in range(N)}
    return sorted(len(x) for x in sets)


def ring(n, radius, z=0.0, phase=0.0):
    a = phase + 2 * np.pi * np.arange(n) / n
    return np.column_stack([radius*np.cos(a), radius*np.sin(a),
                            np.full(n, z)])


def ethane_like(twist_degrees):
    top = ring(3, RHO, 1.15, np.radians(60 + twist_degrees))
    return np.vstack([[[0, 0, .77], [0, 0, -.77]], top, ring(3, RHO, -1.15)])


# Model geometries in angstrom
BOND, STRETCH, RHO = 1.1, 0.06, 1.0
tetra = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])/3**.5
AX4 = np.vstack([np.zeros(3), BOND * tetra])
half = np.radians(52.5)
bent = np.array([[0, 0, 0], [np.sin(half), np.cos(half), 0],
                 [-np.sin(half), np.cos(half), 0]])
phi = (1 + 5**.5) / 2
ico = np.array([np.roll([0, a, b * phi], k) for k in range(3)
                for a in (1, -1) for b in (1, -1)])
models = [
    ('ABCDE tetrahedral', 'ABCDE', AX4, 'C1', 1),
    ('AX2 bent', 'AXX', bent, 'C2v', 2),
    ('A2X2 trans planar', 'AAXX',
     np.array([[.6, 0, 0], [-.6, 0, 0], [1, .9, 0], [-1, -.9, 0]]), 'C2h', 2),
    ('AX3 pyramid', 'AXXX',
     np.vstack([[[0, 0, .4]], ring(3, .95)]), 'C3v', 3),
    ('AX3Y isotopic', 'AXXXY', AX4, 'C3v', 3),
    ('AX4', 'AXXXX', AX4, 'Td', 12),
    ('A2X4 planar', 'AAXXXX',
     np.array([[.67, 0, 0], [-.67, 0, 0], [1.2, .95, 0], [1.2, -.95, 0],
               [-1.2, .95, 0], [-1.2, -.95, 0]]), 'D2h', 4),
    ('A3X4 crossed', 'AAAXXXX',
     np.array([[0, 0, 0], [0, 0, 1.3], [0, 0, -1.3], [.95, 0, 1.85],
               [-.95, 0, 1.85], [0, .95, -1.85], [0, -.95, -1.85]]),
     'D2d', 4),
    ('A2X6 staggered', 'AAXXXXXX', ethane_like(0), 'D3d', 6),
    ('A2X6 twisted 20 deg', 'AAXXXXXX', ethane_like(20), 'D3', 6),
    ('A6X6 ring', 'A'*6 + 'X'*6,
     np.vstack([ring(6, 1.4), ring(6, 2.5)]), 'D6h', 12),
    ('AX6', 'AXXXXXX',
     np.vstack([np.zeros(3), 1.6*np.eye(3), -1.6*np.eye(3)]), 'Oh', 24),
    ('A12 icosahedron', 'A'*12, ico, 'Ih', 60),
    ('A2X2 linear', 'XAAX',
     np.outer([-1.7, -.6, .6, 1.7], [0, 0, 1]), 'Dinfh', 2),
    ('ABC linear', 'ABC', np.outer([-1.1, 0, 1.2], [0, 0, 1]), 'Cinfv', 1),
]

# Detection after random rotation, shuffling and noise
S_BENCH, EPS_BENCH = 0.005, 0.05
print(f'benchmark: s = {S_BENCH} A, eps = {EPS_BENCH} A')
for title, text, X0, expected, expected_sigma in models:
    labels = np.array(list(text))
    Q = np.linalg.qr(rng.normal(size=(3, 3)))[0]
    Q[:, 0] *= np.linalg.det(Q)
    shuffle = rng.permutation(len(X0))
    X = centred((X0 @ Q.T + S_BENCH*rng.normal(size=X0.shape))[shuffle])
    labels = labels[shuffle]
    name, sigma, ops, filtered = detect(X, labels, EPS_BENCH)
    assert (name, sigma) == (expected, expected_sigma), (title, name, sigma)
    if ops is not None:
        Y = symmetrize(X, ops)
        assert max(delta(Y, *g) for g in ops) < 1e-9
        if name in ('Td', 'Oh', 'Ih'):
            worst = max(delta(X, *g) for g in ops)
            lam = second_moments(X)
            assert lam[0] - lam[2] <= degeneracy_bound(X, worst)
    if title == 'A2X4 planar':
        assert filtered
        assert set(ops) == set(accepted_operations(X, labels, EPS_BENCH))
    print(f'  {title}: {name}, sigma = {sigma}')

# Optimal length against direct minimization over rotation vectors
L4, L8 = np.array(list('AXXXX')), np.array(list('AAXXXXXX'))
X = centred(AX4 + .1 * rng.normal(size=AX4.shape))
p = (0, 2, 3, 1, 4)
for d in (1, -1):
    def cost(v):
        R = d * Rotation.from_rotvec(v).as_matrix()
        return np.sum((X @ R.T - X[list(p)])**2) / len(X)
    best = min(minimize(cost, rng.normal(size=3)).fun for _ in range(12))
    assert abs(np.sqrt(best) - delta(X, p, d)) < 1e-5

# Length inequalities on every pair of candidate operations
table = length_table(X, L4)
for g in table:
    inverse = (tuple(int(i) for i in np.argsort(g[0])), g[1])
    assert abs(table[g] - table[inverse]) < 1e-10
    for h in table:
        assert table[compose(g, h)] <= table[g] + table[h] + 1e-10

# Complete search against enumeration, for tight and loose tolerances
X = centred(ethane_like(6) + .01 * rng.normal(size=(8, 3)))
table = length_table(X, L8)
for eps in (.01, .03, .12):
    brute = {g for g, value in table.items() if value <= eps}
    assert brute == set(accepted_operations(X, L8, eps))

# Symmetry number from preserved distances and signed triple products
for X0, labels, expected in ((AX4, L4, 12), (ethane_like(0), L8, 6)):
    X = centred(X0)
    D = np.linalg.norm(X[:, None] - X[None], axis=2)
    T = np.einsum('ia,jka->ijk', X, np.cross(X[:, None], X[None]))
    count = 0
    for p in all_permutations(labels):
        if np.allclose(D[np.ix_(p, p)], D, atol=1e-8):
            count += np.allclose(T[np.ix_(p, p, p)], T, atol=1e-8)
    assert count == expected == detect(X, labels, 1e-5)[1]

# Stretched AX4: lengths, tolerance window and scan
clean = AX4.copy()
clean[1] *= (BOND + STRETCH) / BOND
clean = centred(clean)
S_SCAN = .003
noise = centred(S_SCAN * rng.normal(size=clean.shape))
noisy = clean + noise
eta = np.sqrt(np.mean(np.sum(noise**2, axis=1)))
clean_table, table = length_table(clean, L4), length_table(noisy, L4)
true_ops = {g for g, value in clean_table.items() if value < 1e-9}
gap = min(v for g, v in clean_table.items() if g not in true_ops)
first_order = STRETCH * np.sqrt(22 / 75)
assert len(true_ops) == 6 and abs(gap / first_order - 1) < .01
for g in table:
    assert abs(table[g] - clean_table[g]) <= 2 * eta + 1e-10
assert 2 * eta < .015 < gap - 2 * eta
print(f'stretched AX4: bond = {BOND} A, stretch = {STRETCH} A')
print(f'  coordinate noise s = {S_SCAN} A, actual eta = {eta:.5f} A')
print(f'  false length = {gap:.5f} A, first order = {first_order:.5f} A')
print(f'  guaranteed window = {2*eta:.5f} to {gap-2*eta:.5f} A')
largest_true = max(table[g] for g in true_ops)
smallest_false = min(v for g, v in table.items() if g not in true_ops)
print(f'  noisy lengths: largest true = {largest_true:.5f} A, '
      f'smallest false = {smallest_false:.5f} A')
for eps in (.0005, .015, .06):
    name, sigma, ops, _ = detect(noisy, L4, eps)
    assert (name, sigma) == {.0005: ('C1', 1), .015: ('C3v', 3),
                             .06: ('Td', 12)}[eps]
    print(f'  eps = {eps} A: {name}, operations = {len(ops)}, '
          f'sigma = {sigma}, orbit sizes = {orbit_sizes(ops)}')

levels = []
for value in sorted(table.values()):
    if not levels or value - levels[-1] > 1e-8:
        levels.append(value)
failures = []
for k, eps in enumerate(levels[:-1]):
    ops = [g for g, value in table.items() if value <= eps + 1e-9]
    closed = is_group(ops)
    if levels[k + 1] > 2 * (eps + 1e-9):
        assert closed
    if not closed:
        failures.append((eps, levels[k + 1], len(ops)))
assert failures
low, high, number = failures[0]
print(f'  non-group intervals = {len(failures)}; first: {low:.5f} to '
      f'{high:.5f} A, operations = {number}')

# Consequences of accepting the false Td group
td_ops = detect(clean, L4, .06)[2]
wrong = symmetrize(clean, td_ops)
bonds = np.linalg.norm(wrong[1:] - wrong[0], axis=1)
assert np.allclose(bonds, BOND + STRETCH / 4, atol=1e-9)
print(f'  false Td projection: all bonds = {bonds.mean():.5f} A')
entropy = GAS_CONSTANT * np.log(12 / 3)
print(f'  entropy lowered by false sigma, if distorted forms are separate minima = {entropy:.3f} J/(mol K)')

# Pseudosymmetric twist
TWIST = 6
table = length_table(centred(ethane_like(TWIST)), L8)
twist_gap = min(value for value in table.values() if value > 1e-9)
formula = np.sqrt(3) * RHO * np.sin(np.radians(TWIST / 2))
assert abs(twist_gap - formula) < 1e-9
print(f'A2X6: rho = {RHO} A, twist = {TWIST} deg, '
      f'D3 to D3d length = {twist_gap:.5f} A')

# Accidental degeneracy, with A and X still distinguishable
triangle = centred(ring(3, 1.0))
lam = second_moments(triangle)
name, sigma, _, _ = detect(triangle, np.array(list('AXX')), .02)
assert abs(lam[0] - lam[1]) < 1e-10 and (name, sigma) == ('C2v', 2)
print(f'equilateral AX2: second moments = {lam[0]:.3f}, {lam[1]:.3f} A^2; '
      f'{name}, sigma = {sigma}')

# Exact representation and averaging with separately fitted matrices
S_PROJECT = .02
X = centred(AX4 + S_PROJECT * rng.normal(size=AX4.shape))
ops = detect(AX4, L4, 1e-5)[2]
perms, mats = exact_representation(X, ops)
fitted = np.array([fit(X, X[list(p)], d)[0] for p, d in ops])
index = {g: k for k, g in enumerate(ops)}


def product_defect(matrices):
    return max(np.abs(matrices[index[g]] @ matrices[index[h]]
                      - matrices[index[compose(g, h)]]).max()
               for g in ops for h in ops)


fit_defect, exact_defect = product_defect(fitted), product_defect(mats)
naive = np.einsum('gia,gab->ib', X[perms], fitted) / len(ops)
projected = symmetrize(X, ops)
naive_left = max(delta(naive, *g) for g in ops)
exact_left = max(delta(projected, *g) for g in ops)
assert exact_defect < 1e-10 and fit_defect > 1e-4
assert exact_left < 1e-10 and naive_left > 1e-6
P = np.zeros((15, 15))
for p, R in zip(perms, mats):
    for i, j in enumerate(p):
        P[3*i:3*i+3, 3*j:3*j+3] += R.T / len(ops)
assert np.allclose(P @ P, P) and np.allclose(P, P.T)
assert np.allclose(P @ X.ravel(), projected.ravel())
lam = second_moments(X)
bound = degeneracy_bound(X, max(delta(X, *g) for g in ops))
assert lam[0] - lam[2] <= bound
print(f'noisy AX4 projection: s = {S_PROJECT} A')
print(f'  inertia splitting = {lam[0]-lam[2]:.4f} A^2, '
      f'bound = {bound:.4f} A^2')
print(f'  product defect: fitted = {fit_defect:.3e}, '
      f'exact = {exact_defect:.1e}')
print(f'  remaining length: fitted average = {naive_left:.3e} A, '
      f'projection = {exact_left:.1e} A')

# Noise reduction by projection, compared with character counting
SAMPLES, S_MC = 1500, .005
print(f'noise reduction: s = {S_MC} A, samples = {SAMPLES}')
for title, X0, labels in (('AX4', AX4, L4),
                          ('A2X6 staggered', ethane_like(0), L8)):
    X0, N = centred(X0), len(X0)
    ops = detect(X0, labels, 1e-5)[2]
    perms, mats = exact_representation(X0, ops)
    fixed = np.sum(perms == np.arange(N), axis=1)
    traces = np.trace(mats, axis1=1, axis2=2)
    n = np.mean(traces * (fixed - 1 - np.linalg.det(mats)))
    raw, sym = 0.0, 0.0
    for _ in range(SAMPLES):
        X = centred(X0 + S_MC * rng.normal(size=X0.shape))
        raw += fit(X, X0, 1)[1] / (SAMPLES * S_MC**2)
        sym += fit(symmetrize(X, ops), X0, 1)[1] / (SAMPLES * S_MC**2)
    for measured, dof in ((raw, 3*N - 6), (sym, n)):
        # four standard errors plus a small allowance for nonlinear terms
        assert abs(measured/dof - 1) < 4*np.sqrt(2/(dof*SAMPLES)) + .005
    print(f'  {title}: squared error/s^2, raw = {raw:.3f} '
          f'(theory {3*N-6}), projected = {sym:.3f} (theory {n:.0f})')

# Rotor-spin counting for four spin-half X nuclei and spinless A
ops = detect(AX4, L4, 1e-5)[2]
perms, mats = exact_representation(AX4, ops)
proper = np.linalg.det(mats) > 0
angles = np.arccos(np.clip((np.trace(mats[proper], axis1=1, axis2=2)-1)/2,
                           -1, 1))
spin_projector, spin_traces = np.zeros((16, 16)), []
for p in perms[proper]:
    q = p[1:] - 1
    assert np.linalg.det(np.eye(4)[q]) > 0
    U = np.eye(16).reshape(2, 2, 2, 2, 16).transpose(*q, 4).reshape(16, 16)
    spin_projector += U / len(angles)
    seen, cycles = set(), 0
    for start in range(4):
        if start not in seen:
            cycles += 1
            while start not in seen:
                seen.add(start)
                start = int(q[start])
    assert abs(np.trace(U) - 2**cycles) < 1e-12
    spin_traces.append(2**cycles)
spin_traces = np.array(spin_traces)


def allowed_states(J):
    m = np.arange(-J, J + 1)
    characters = np.cos(np.outer(angles, m)).sum(axis=1)
    return np.mean(characters * spin_traces)


assert np.linalg.matrix_rank(spin_projector) == round(allowed_states(0))
counts = [allowed_states(J) for J in range(81)]
assert np.allclose(counts, np.rint(counts), atol=1e-6)
print('AX4 allowed rotor-spin multiplicities, J = 0,1,2: '
      + ', '.join(f'{c:.0f}' for c in counts[:3]))
for b in (1.0, .025):
    J = np.arange(81)
    weight = (2*J + 1) * np.exp(-b * J * (J + 1))
    fraction = np.sum(weight*counts) / (16*np.sum(weight*(2*J + 1)))
    if b == .025:
        assert abs(12 * fraction - 1) < 1e-8
    print(f'  rotational constant/(kT) = {b}: allowed fraction = '
          f'{fraction:.6f}, times sigma = {12*fraction:.6f}')

print('all tests passed')
```

Running it gives:

```
benchmark: s = 0.005 A, eps = 0.05 A
  ABCDE tetrahedral: C1, sigma = 1
  AX2 bent: C2v, sigma = 2
  A2X2 trans planar: C2h, sigma = 2
  AX3 pyramid: C3v, sigma = 3
  AX3Y isotopic: C3v, sigma = 3
  AX4: Td, sigma = 12
  A2X4 planar: D2h, sigma = 4
  A3X4 crossed: D2d, sigma = 4
  A2X6 staggered: D3d, sigma = 6
  A2X6 twisted 20 deg: D3, sigma = 6
  A6X6 ring: D6h, sigma = 12
  AX6: Oh, sigma = 24
  A12 icosahedron: Ih, sigma = 60
  A2X2 linear: Dinfh, sigma = 2
  ABC linear: Cinfv, sigma = 1
stretched AX4: bond = 1.1 A, stretch = 0.06 A
  coordinate noise s = 0.003 A, actual eta = 0.00260 A
  false length = 0.03250 A, first order = 0.03250 A
  guaranteed window = 0.00520 to 0.02729 A
  noisy lengths: largest true = 0.00346 A, smallest false = 0.03154 A
  eps = 0.0005 A: C1, operations = 1, sigma = 1, orbit sizes = [1, 1, 1, 1, 1]
  eps = 0.015 A: C3v, operations = 6, sigma = 3, orbit sizes = [1, 1, 3]
  eps = 0.06 A: Td, operations = 24, sigma = 12, orbit sizes = [1, 4]
  non-group intervals = 29; first: 0.00192 to 0.00311 A, operations = 3
  false Td projection: all bonds = 1.11500 A
  entropy lowered by false sigma, if distorted forms are separate minima = 11.526 J/(mol K)
A2X6: rho = 1.0 A, twist = 6 deg, D3 to D3d length = 0.09065 A
equilateral AX2: second moments = 1.500, 1.500 A^2; C2v, sigma = 2
noisy AX4 projection: s = 0.02 A
  inertia splitting = 0.1487 A^2, bound = 0.4823 A^2
  product defect: fitted = 1.492e-03, exact = 1.6e-15
  remaining length: fitted average = 7.572e-06 A, projection = 1.1e-15 A
noise reduction: s = 0.005 A, samples = 1500
  AX4: squared error/s^2, raw = 8.843 (theory 9), projected = 0.963 (theory 1)
  A2X6 staggered: squared error/s^2, raw = 17.892 (theory 18), projected = 3.021 (theory 3)
AX4 allowed rotor-spin multiplicities, J = 0,1,2: 5, 3, 5
  rotational constant/(kT) = 1.0: allowed fraction = 0.172140, times sigma = 2.065680
  rotational constant/(kT) = 0.025: allowed fraction = 0.083333, times sigma = 1.000000
all tests passed
```
